APPENDIX. HEAT BALANCE INTEGRAL FOR A HALF-SPACE: FROM A SURFACE STEP TO A SURFACE RAMP

Conventions. A solid fills x ≥ 0 and is at a uniform temperature before t = 0. The rise above that temperature is u(x,t). The conductivity k and the heat capacity per volume C are constant, and α = k/C is the diffusivity. There are no internal heat sources. The surface flux q = −k ∂u/∂x at x = 0 is positive when heat enters the solid. In this notation the heat equation reads ∂u/∂t = α ∂²u/∂x².

Problem 1. The integrated heat equation

Let a trial profile end at a moving depth δ(t), with u = 0 and ∂u/∂x = 0 at x = δ and u = 0 beyond. Which condition does the heat equation impose on the profile as a whole?

Solution. Integrate the heat equation from 0 to δ:

∫₀^δ ∂u/∂t dx = α [∂u/∂x at δ − ∂u/∂x at 0].

The first term in the bracket is zero by assumption. On the left, Leibniz's rule gives

d/dt ∫₀^δ u dx = ∫₀^δ ∂u/∂t dx + u(δ,t) dδ/dt,

and the last term vanishes because u(δ,t) = 0. Hence

d/dt ∫₀^δ u dx = −α ∂u/∂x at x = 0.   (1)

Multiplied by C, this states that the stored heat per area grows at the rate q. A trial profile that obeys (1) conserves energy as a whole, but need not satisfy the heat equation at each depth.

Problem 2. Penetration depth after a step

At t = 0 the surface rise jumps to ΔT and stays there. Take u = ΔT (1 − x/δ)ⁿ for x ≤ δ, with constant n > 1. Find δ(t).

Solution. The profile equals ΔT at the surface and zero at δ. Its slope, −(nΔT/δ)(1 − x/δ)ⁿ⁻¹, vanishes at δ because n > 1, so (1) applies. The two ingredients are

∫₀^δ u dx = ΔT δ/(n+1),   −∂u/∂x at 0 = nΔT/δ.

Equation (1) becomes δ dδ/dt = n(n+1)α. No heat has entered at t = 0, so δ(0) = 0, and integration gives

δ = √(2n(n+1)αt).   (2)

The step height has cancelled: δ depends on n and αt.

Problem 3. Surface flux after a step

Find q(t) for the profile of Problem 2, and evaluate its coefficient for n = 2 and n = 3.

Solution. From the surface slope and (2),

q = k nΔT/δ = γ kΔT/√(αt),   γ = √(n/(2(n+1))).   (3)

The coefficient is γ = 0.577 for n = 2 and γ = 0.612 for n = 3.

The stored heat per area, CΔT δ/(n+1), provides a check. By (2) it equals 2γ CΔT √(αt), and its time derivative is γ CΔT √(α/t). Since C = k/α, this is the flux in (3).

Problem 4. Choosing the exponent

Equation (1) fixes δ for each n but leaves n free. Find the n for which (3) agrees with the flux of the exact solution.

Solution. The bounded solution of the heat equation for the step is

u = ΔT erfc(x/(2√(αt))).

The derivative of erfc(z) at z = 0 is −2/√π, so the exact flux is

q = kΔT/√(παt).   (4)

Its coefficient is 1/√π = 0.564. The quadratic profile therefore gives a flux too large by 2.3 percent, and the cubic profile one too large by 8.5 percent.

Equality of (3) and (4) requires n/(2(n+1)) = 1/π, or πn = 2n + 2. Thus

n = 2/(π − 2) = 1.752.   (5)

This exceeds 1, as Problem 2 requires. With n + 1 = π/(π − 2), the depth (2) becomes

δ = 2√(παt)/(π − 2).   (6)

Problem 5. What the matched exponent reproduces

With n from (5), are the stored heat and the temperature profile also exact?

Solution. The stored heat is the time integral of the flux. The flux is exact at each t > 0 and both solutions start without stored heat, so the stored heat is exact too. Directly, δ/(n+1) = 2√(αt/π), which is also the integral of erfc(x/(2√(αt))) over all x ≥ 0.

The profile is not exact. At depth x = √(αt) the trial profile gives u/ΔT = 0.506, while the exact solution gives erfc(1/2) = 0.480. At x = δ the trial profile is zero, while the exact ratio is 0.0281. The trial profile is thus too warm at the first depth and too cold at the second, although the areas under the two curves agree. The exponent (5) is a choice for flux and heat, not for local temperature.

Problem 6. From the step to a linear ramp

The surface rise is now u(0,t) = bt, with constant b > 0. Build the flux from the step result (3).

Solution. Divide the ramp into small steps. The step b dτ that was applied a time τ ago contributes the flux γ k b dτ/√(ατ). Summing over ages from 0 to t,

q = (γ k b/√α) ∫₀^t dτ/√τ = 2γ k b √(t/α).   (7)

The corresponding temperature field is the sum of power-law profiles with depths δ(τ). Each of them obeys the energy balance (1), which is linear in u once the integral is extended over all x ≥ 0, so the sum obeys it as well.

The heat equation is linear, so the same summation applied to (4) gives the exact ramp flux

q = 2kb √(t/(πα)).   (8)

Because γ = 1/√π for the exponent (5), equation (7) then coincides with (8). An exponent matched to the step flux carries over to the ramp when the steps are superposed.

Problem 7. A single power law for the ramp

Instead of superposing, insert one profile u = bt (1 − x/δ)ⁿ directly into (1), again with n > 1. Does this give the same flux?

Solution. The balance now contains the changing surface temperature:

d/dt [btδ/(n+1)] = α n bt/δ.

Set y = tδ. Then y dy/dt = n(n+1)α t², and y(0) = 0 gives y² = (2/3)n(n+1)α t³. Therefore

δ = √(2n(n+1)αt/3),   (9)

q = k n bt/δ = √3 γ k b √(t/α).   (10)

The depth is smaller than (2) by the factor 1/√3. The flux (10) is √3/2 times the superposed flux (7) for every n > 1. Both fields conserve energy and have the same surface temperature; they differ in shape, since a sum of power laws with different depths is replaced by one power law.

With the exponent (5), the single profile consequently gives a flux that is too small by 13.4 percent. To match (8) with a single profile, one needs √3 γ = 2/√π, or 3πn = 8n + 8, so that

n = 8/(3π − 8) = 5.615.   (11)

The matched exponent of a single profile thus depends on the surface history: (5) belongs to the step and (11) to the ramp.

Problem 8. Ramped surface of a borosilicate glass carrier plate

A borosilicate glass plate that carries a wafer is 10 mm thick and thermally insulated at its back. A heater raises the temperature of its front surface at b = 2 K/s. The model glass has an assumed conductivity k = 1 W/(m K) and an assumed heat capacity C = 2 J/(cm³ K).

(a) Find the flux into the glass after 10 s from (7) and from (10), for the exponents met above.
(b) The heater can deliver at most 12 kW/m² to the glass. How long can it maintain the ramp, and how much heat has the glass then absorbed?
(c) Has the trial field reached the back of the plate by then?

Solution.

(a) The diffusivity is α = k/C = 0.500 mm²/s. The common factor in (7) and (10) is kb√(t/α) = 8.94 kW/m². Multiplication by 2γ or √3 γ gives, in kW/m²:

n = 2: superposed steps 10.3, single profile 8.94
n = 3: superposed steps 11.0, single profile 9.49
n = 2/(π − 2): superposed steps 10.1, single profile 8.74
n = 8/(3π − 8): superposed steps 11.7, single profile 10.1

The half-space value from (8) is 10.1 kW/m². It is recovered by superposition with the step exponent and by the single profile with the ramp exponent.

(b) Use superposition with n = 2/(π − 2), so that the flux is (8). It grows as √t and reaches the heater limit Q at

t = πα (Q/(2kb))² = 14.1 s.

The surface has then risen by bt = 28.3 K. Since q is proportional to √t, the absorbed heat per area is

∫₀^t q dt′ = (2/3) Q t = 113 kJ/m².

The single profile with the same exponent has a flux smaller by the factor √3/2. It would place the limit at a time longer by the factor 4/3, namely 18.8 s, and so would overstate the duration of the ramp.

(c) The oldest step has penetrated deepest. By (6), its depth at the time found in (b) is

δ = 2√(παt)/(π − 2) = 8.26 mm,

which is less than the plate thickness. Each component profile therefore has zero temperature rise and zero slope at the back. The insulation condition is satisfied there, and the balance (1) is the same as for the half-space. Within the heat balance integral method, the flux and duration found in (b) thus hold for the plate as well.